# Does a nonlocal density functional give molecules an orientation-dependent C6?: verification in Python

```python
"""Result under test: in VV10 and vdW-DF the R^-6 coefficient of the energy
between two molecules does not depend on their orientation. With R measured
between inversion centres, orientation enters no earlier than R^-8. Molecules
without an inversion centre generally have an orientation-dependent R^-7 term
for an arbitrary origin; measuring R between suitable dispersion centres removes
it. The dipole-dipole C6 from the tensors of anisotropically polarizable
molecules does depend on orientation.
Symbols (atomic units): n density, omega local excitation frequency, kappa VV10
short-range parameter, s distance of two density elements, R distance of the
molecular centres, alpha(iu) polarizability at imaginary frequency u.
Pair energy = -C6/R^6 - C7/R^7 - C8/R^8 - ...
"""
import numpy as np
from scipy import constants, integrate, linalg
from pyscf import gto, scf, dft, ao2mo

VV10_B, VV10_C = 5.9, 0.0093
VDWDF_ZAB = -0.8491
GAMMA = 4 * np.pi / 9
X, Z = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])
Z_TO_X = np.array([[0, 0, 1.0], [0, 1.0, 0], [-1.0, 0, 0]])

# quadrature on 0 < u < infinity
_t, _w = np.polynomial.legendre.leggauss(48)
U = 0.6 * (1 + _t) / (1 - _t)
WU = 1.2 * _w / (1 - _t) ** 2


def vv10_omega_kappa(n, grad):
    omega = np.sqrt(VV10_C * (grad / n) ** 4 + 4 * np.pi * n / 3)
    kappa = VV10_B * 1.5 * np.pi * (n / (9 * np.pi)) ** (1 / 6)
    return omega, kappa


def vdwdf_q0(n, grad):
    kf = (3 * np.pi ** 2 * n) ** (1 / 3)
    reduced = grad / (2 * kf * n)
    eps_c = dft.libxc.eval_xc(',LDA_C_PW', n)[0]
    return kf * (1 - VDWDF_ZAB / 9 * reduced ** 2) - 4 * np.pi / 3 * eps_c


def run_hf(atoms, basis):
    mol = gto.M(atom=atoms, basis=basis, unit='Bohr', verbose=0)
    mf = scf.RHF(mol)
    mf._eri = mol.intor('int2e', aosym='s8')
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mol, mf


def density_points(mol, dm, atom_grid, functional='VV10'):
    """Density elements: positions, n*weight, omega, kappa."""
    grid = dft.gen_grid.Grids(mol)
    grid.atom_grid = atom_grid
    grid.prune = None
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords, deriv=1)
    rho = dft.numint.eval_rho(mol, ao, dm, xctype='GGA')
    keep = (rho[0] > 1e-11) & (rho[0] * grid.weights > 1e-9)
    n = np.ascontiguousarray(rho[0][keep])
    grad = np.linalg.norm(rho[1:4, keep], axis=0)
    nw = n * grid.weights[keep]
    assert abs(nw.sum() / mol.nelectron - 1) < 0.01
    if functional == 'VV10':
        omega, kappa = vv10_omega_kappa(n, grad)
    else:
        omega = vdwdf_q0(n, grad) ** 2 / (2 * GAMMA)
        kappa = np.zeros_like(omega)
    return grid.coords[keep], nw, omega, kappa


def rotated(points, rotation):
    return (points[0] @ rotation.T,) + points[1:]


def pair_energy(a, b, direction, distance):
    """Direct double sum of the kernel over both densities.

    Overlap is neglected: each density keeps the omega and kappa of its isolated
    molecule, which affects the VV10 energies at 10 bohr noticeably.
    For vdW-DF the sum uses the large-distance tail of the kernel.
    """
    xb = b[0] + distance * direction
    b2 = (xb ** 2).sum(1)
    total = 0.0
    for i in range(0, len(a[1]), 64):
        sl = slice(i, i + 64)
        xa = a[0][sl]
        s2 = (xa ** 2).sum(1)[:, None] + b2 - 2 * xa @ xb.T
        g = a[2][sl, None] * s2 + a[3][sl, None]
        h = b[2] * s2 + b[3]
        total += a[1][sl] @ ((1 / (g * h * (g + h))) @ b[1])
    return -1.5 * total


def response_moments(p):
    xyz, nw, omega, kappa = p
    denom = omega ** 2 + U[:, None] ** 2
    resp = nw / denom
    second = (xyz[:, :, None] * xyz[:, None, :]).reshape(-1, 9)
    short = (2 * nw * omega * kappa / denom ** 2).sum(1)
    return (resp.sum(1), resp @ xyz,
            (resp @ second).reshape(-1, 3, 3), short)


def series(a, b, direction):
    """C6, C7, C8; C8 holds if at least one molecule is centrosymmetric."""
    aa, pa, sa, ka = response_moments(a)
    ab, pb, sb, kb = response_moments(b)

    def shape(s, k):
        along = np.einsum('i,uij,j->u', direction, s, direction)
        return 24 * along - 3 * np.trace(s, axis1=1, axis2=2) - k

    c6 = 3 / np.pi * WU @ (aa * ab)
    c7 = 18 / np.pi * WU @ (ab * (pa @ direction) - aa * (pb @ direction))
    c8 = 3 / np.pi * WU @ (ab * shape(sa, ka) + aa * shape(sb, kb))
    return c6, c7, c8


def tensor_c6(alpha_a, alpha_b, direction):
    t = 3 * np.outer(direction, direction) - np.eye(3)
    trace = np.einsum('uij,jk,ukl,li->u', alpha_a, t, alpha_b, t)
    return WU @ trace / (2 * np.pi)


def tdhf_alpha(mol, mf, ncore=0):
    """Coupled Hartree-Fock tensors: function of an array of u."""
    nocc = mol.nelectron // 2
    co, cv = mf.mo_coeff[:, ncore:nocc], mf.mo_coeff[:, nocc:]
    o, v = co.shape[1], cv.shape[1]
    ovov = ao2mo.kernel(mf._eri, (co, cv, co, cv), compact=False)
    ovov = ovov.reshape(o, v, o, v)
    oovv = ao2mo.kernel(mf._eri, (co, co, cv, cv), compact=False)
    direct = oovv.reshape(o, o, v, v).transpose(0, 2, 1, 3)
    crossed = ovov.transpose(0, 3, 2, 1)
    gap = mf.mo_energy[nocc:] - mf.mo_energy[ncore:nocc, None]
    gap = np.diag(gap.ravel())
    plus = gap + (4 * ovov - direct - crossed).reshape(o * v, o * v)
    minus = gap + (crossed - direct).reshape(o * v, o * v)
    low = linalg.cholesky(minus, lower=True)
    m = low.T @ plus @ low
    lam, vec = linalg.eigh((m + m.T) / 2)
    assert lam[0] > 0
    dip = np.array([(co.T @ d @ cv).ravel() for d in mol.intor('int1e_r')])
    amp = dip @ low @ vec
    return lambda u: 4 * np.einsum('ik,uk,jk->uij', amp,
                                   1 / (lam + np.asarray(u)[:, None] ** 2), amp)


# --- VV10 kernel: nonlocal energy of a uniform gas must vanish
beta = (3 / VV10_B ** 2) ** 0.75 / 32
for n0 in (0.003, 0.2):
    om, ka = vv10_omega_kappa(n0, 0.0)
    length = np.sqrt(ka / om)
    val = integrate.quad(lambda y: 4 * np.pi * length ** 3 * y ** 2 * -0.75
                         / (ka * (1 + y ** 2)) ** 3, 0, np.inf)[0]
    assert abs(beta + 0.5 * n0 * val) < 1e-6 * beta


# --- vdW-DF kernel from its double wave-vector integral
def vdwdf_kernel(d1, d2):
    # The Gaussian factor regularizes the oscillating integral; being analytic
    # in a^2 and b^2 it leaves the power-law tail unchanged.
    t, w = np.polynomial.legendre.leggauss(600)
    q = 85 * (t + 1)
    w = 85 * w * np.exp(-(q / 30) ** 2)
    a, b = q[:, None], q[None, :]
    sa, ca, sb, cb = np.sin(a), np.cos(a), np.sin(b), np.cos(b)
    ang = 2 * ((3 - a * a) * b * cb * sa + (3 - b * b) * a * ca * sb
               + (a * a + b * b - 3) * sa * sb - 3 * a * b * ca * cb) / (a * b)

    def nu(y, d):
        return y ** 2 / (-2 * np.expm1(-GAMMA * (y / d) ** 2))

    p, r, y, z = nu(a, d1), nu(b, d1), nu(a, d2), nu(b, d2)
    tt = 0.5 * (1 / (p + r) + 1 / (y + z)) * (
        1 / ((p + y) * (r + z)) + 1 / ((p + z) * (y + r)))
    return 2 / np.pi ** 2 * w @ (ang * tt) @ w


kernel_ratios = []
for d1, d2 in ((10.0, 10.0), (10.0, 15.0)):
    tail = -12 * GAMMA ** 3 / (d1 ** 2 * d2 ** 2 * (d1 ** 2 + d2 ** 2))
    kernel_ratios.append(vdwdf_kernel(d1, d2) / tail)
    assert abs(kernel_ratios[-1] - 1) < 0.02
print("vdW-DF kernel / its tail, (d,d')=(10,10),(10,15): %.5f %.5f"
      % tuple(kernel_ratios))

# --- tensor C6 against exact coupled anisotropic oscillators
wa2, wb2 = np.diag([0.5, 0.8, 1.1]) ** 2, np.diag([0.6, 0.9, 0.7]) ** 2
for direction in (X, Z, np.array([1.0, 2.0, 2.0]) / 3):
    dist = 15.0
    v = (np.eye(3) - 3 * np.outer(direction, direction)) / dist ** 3
    full = np.block([[wa2, v], [v.T, wb2]])
    free = np.sqrt(np.diag(wa2)).sum() + np.sqrt(np.diag(wb2)).sum()
    exact = 0.5 * (np.sqrt(np.linalg.eigvalsh(full)).sum() - free)
    al = [np.array([np.linalg.inv(m + u * u * np.eye(3)) for u in U])
          for m in (wa2, wb2)]
    assert abs(-exact * dist ** 6 / tensor_c6(*al, direction) - 1) < 1e-3

# --- N2
bond_n2 = 2.08
mol, mf = run_hf([['N', (0, 0, -bond_n2 / 2)], ['N', (0, 0, bond_n2 / 2)]],
                 'aug-cc-pvdz')
dm = mf.make_rdm1()
coarse = density_points(mol, dm, (30, 50))
fine = density_points(mol, dm, (60, 194))
c6_fine = series(fine, fine, Z)[0]
c6_coarse = series(coarse, coarse, Z)[0]
assert abs(c6_coarse / c6_fine - 1) < 0.01      # quadrature error
unit = (constants.value('Hartree energy in eV')
        * (constants.value('Bohr radius') * 1e10) ** 6)
print('N2 bond length: %.2f bohr; basis aug-cc-pVDZ' % bond_n2)
print('N2-N2 VV10 C6, fine grid: %.2f a.u. = %.2f eV A^6'
      % (c6_fine, c6_fine * unit))
print('N2-N2 VV10 C6, grid of the double sums: %.2f a.u.' % c6_coarse)

orientations = {'collinear': (np.eye(3), Z), 'side by side': (np.eye(3), X),
                'T-shaped': (Z_TO_X, Z)}
distances = (10.0, 20.0, 80.0, 160.0)
scaled, limits, c8 = {}, {}, {}
for name, (rot, direction) in orientations.items():
    other = rotated(coarse, rot)
    f = np.array([-r ** 6 * pair_energy(coarse, other, direction, r)
                  for r in distances])
    scaled[name] = f
    r1, r2 = distances[-2:]
    limits[name] = (r2 ** 2 * f[-1] - r1 ** 2 * f[-2]) / (r2 ** 2 - r1 ** 2)
    c8[name] = series(coarse, other, direction)[2]
    assert abs(limits[name] / c6_coarse - 1) < 1e-3
    assert abs(f[-1] / (c6_coarse + c8[name] / r2 ** 2) - 1) < 5e-4
    c8_fine = series(fine, rotated(fine, rot), direction)[2]
    print('N2-N2 VV10 %s: extrapolated C6 %.3f, C8 (fine grid) %.0f a.u.'
          % (name, limits[name], c8_fine))
ratio = scaled['collinear'] / scaled['side by side']
for r, q in zip(distances, ratio):
    print('N2-N2 VV10 energy ratio collinear/side by side, R=%3.0f bohr: %.5f'
          % (r, q))
predicted = (c8['collinear'] - c8['side by side']) / c6_coarse
measured = (ratio[-1] - 1) * distances[-1] ** 2
assert abs(measured / predicted - 1) < 0.03
assert abs((ratio[-2] - 1) / (ratio[-1] - 1) / 4 - 1) < 0.05
print('N2-N2 VV10 (ratio-1)*R^2 at 160 bohr: %.2f; from C8/C6: %.2f bohr^2'
      % (measured, predicted))

# --- N2 with vdW-DF
vdw = density_points(mol, dm, (30, 50), 'vdW-DF')
q0_min = np.sqrt(2 * GAMMA * vdw[2].min())
assert q0_min * 160 > 10            # the kernel tail applies at this distance
df = {k: series(vdw, vdw, d) for k, d in (('col', Z), ('side', X))}
e_df = {k: -160.0 ** 6 * pair_energy(vdw, vdw, d, 160.0)
        for k, d in (('col', Z), ('side', X))}
for k in df:
    assert abs(e_df[k] / (df[k][0] + df[k][2] / 160 ** 2) - 1) < 5e-4
vdw_fine = density_points(mol, dm, (60, 194), 'vdW-DF')
c6_df = series(vdw_fine, vdw_fine, Z)[0]
assert abs(df['col'][0] / c6_df - 1) < 0.01
print('N2 smallest q0 in vdW-DF: %.3f 1/bohr' % q0_min)
print('N2-N2 vdW-DF C6, fine grid: %.2f a.u.' % c6_df)
print('N2-N2 vdW-DF energy ratio collinear/side by side, R=160 bohr: %.5f'
      % (e_df['col'] / e_df['side']))

# --- N2 tensor reference, checked by finite fields
alpha_n2 = tdhf_alpha(mol, mf)
static = alpha_n2([0.0])[0]
dips = mol.intor('int1e_r')
for axis in (0, 2):
    moment = []
    for field in (0.002, -0.002):
        trial = scf.RHF(mol)
        trial._eri, trial.conv_tol = mf._eri, 1e-11
        h = mf.get_hcore() + field * dips[axis]
        trial.get_hcore = lambda *args, h=h: h
        trial.kernel(dm)
        moment.append(-np.einsum('ij,ji', trial.make_rdm1(), dips[axis]))
    assert abs((moment[0] - moment[1]) / 0.004 / static[axis, axis] - 1) < 3e-3
print('N2 TDHF static alpha, along / across axis: %.2f / %.2f a.u.'
      % (static[2, 2], static[0, 0]))
tensors = alpha_n2(U)
reference = {}
for name, (rot, direction) in orientations.items():
    turned = np.einsum('ij,ujk,lk->uil', rot, tensors, rot)
    reference[name] = tensor_c6(tensors, turned, direction)
    print('N2-N2 TDHF C6 %s: %.2f a.u.' % (name, reference[name]))
mean = np.trace(tensors, axis1=1, axis2=2) / 3
print('N2-N2 TDHF C6 orientation average: %.2f a.u.'
      % (3 / np.pi * WU @ mean ** 2))
tdhf_ratio = reference['collinear'] / reference['side by side']
assert tdhf_ratio > 1.1
print('N2-N2 TDHF C6 ratio collinear/side by side: %.4f' % tdhf_ratio)

# --- CO with N2: the R^-7 term of a molecule without inversion centre
bond_co = 2.13
mol, mf = run_hf([['C', (0, 0, -bond_co / 2)], ['O', (0, 0, bond_co / 2)]],
                 'aug-cc-pvdz')
co = density_points(mol, mf.make_rdm1(), (30, 50))
c7 = series(co, coarse, Z)[1]
dist = 160.0
odd = 0.5 * dist ** 7 * (pair_energy(co, coarse, -Z, dist)
                         - pair_energy(co, coarse, Z, dist))
assert abs(odd / c7 - 1) < 0.03
co_fine = density_points(mol, mf.make_rdm1(), (60, 194))
c6_co, c7_co, _ = series(co_fine, fine, Z)
shift = c7_co / (6 * c6_co)
centred = (co[0] - c7 / (6 * series(co, coarse, Z)[0]) * Z,) + co[1:]
odd_centred = 0.5 * dist ** 7 * (pair_energy(centred, coarse, -Z, dist)
                                 - pair_energy(centred, coarse, Z, dist))
assert abs(odd_centred) < 0.05 * abs(odd)
print('CO bond length: %.2f bohr; C at -z, O at +z, origin at midpoint'
      % bond_co)
print('CO-N2 VV10 C6: %.2f a.u.; C7 with N2 on the O side: %.2f a.u.'
      % (c6_co, c7_co))
print('CO dispersion centre towards N2, z: %.4f bohr' % shift)

# --- benzene in the xy plane
r_c, r_h = 2.64, 4.69
atoms = []
for k in range(6):
    c, s = np.cos(k * np.pi / 3), np.sin(k * np.pi / 3)
    atoms += [['C', (r_c * c, r_c * s, 0)], ['H', (r_h * c, r_h * s, 0)]]
basis = {'C': gto.basis.load('6-31g', 'C') + [[2, [0.15, 1.0]]], 'H': '6-31g'}
mol, mf = run_hf(atoms, basis)
dm = mf.make_rdm1()
bz = density_points(mol, dm, {'C': (20, 50), 'H': (12, 50)})
bz_fine = density_points(mol, dm, {'C': (40, 110), 'H': (30, 110)})
print('Benzene ring radii C, H: %.2f, %.2f bohr; 6-31G + d(0.15) on C'
      % (r_c, r_h))
dist = 200.0
val, ser, ser_fine = {}, {}, {}
for name, direction in (('face to face', Z), ('coplanar', X)):
    val[name] = -dist ** 6 * pair_energy(bz, bz, direction, dist)
    ser[name] = series(bz, bz, direction)
    ser_fine[name] = series(bz_fine, bz_fine, direction)
    c6, _, c8b = ser[name]
    assert abs(val[name] / (c6 + c8b / dist ** 2) - 1) < 1e-3
    assert abs(c6 / ser_fine[name][0] - 1) < 0.03   # coarse quadrature
    print('Benzene pair VV10 %s: C6 %.1f, C8 %.0f a.u. (fine grid)'
          % (name, ser_fine[name][0], ser_fine[name][2]))
bz_ratio = val['coplanar'] / val['face to face']
bz_pred = (ser['coplanar'][2] - ser['face to face'][2]) / ser['coplanar'][0]
assert abs((bz_ratio - 1) * dist ** 2 / bz_pred - 1) < 0.05
print('Benzene VV10 energy ratio coplanar/face to face, R=200 bohr: %.5f'
      % bz_ratio)
alpha_bz = tdhf_alpha(mol, mf, ncore=6)
static = alpha_bz([0.0])[0]
tensors = alpha_bz(U)
face, plane = tensor_c6(tensors, tensors, Z), tensor_c6(tensors, tensors, X)
assert plane / face > 1.1
print('Benzene TDHF static alpha (C 1s frozen), in / out of plane: '
      '%.2f / %.2f a.u.' % (static[0, 0], static[2, 2]))
print('Benzene pair TDHF C6 face to face / coplanar: %.1f / %.1f a.u.'
      % (face, plane))
print('Benzene pair TDHF C6 ratio coplanar/face to face: %.4f'
      % (plane / face))
print('all tests passed')
```

It prints:

```
vdW-DF kernel / its tail, (d,d')=(10,10),(10,15): 0.99981 0.99987
N2 bond length: 2.08 bohr; basis aug-cc-pVDZ
N2-N2 VV10 C6, fine grid: 90.63 a.u. = 54.15 eV A^6
N2-N2 VV10 C6, grid of the double sums: 90.70 a.u.
N2-N2 VV10 collinear: extrapolated C6 90.702, C8 (fine grid) 4403 a.u.
N2-N2 VV10 side by side: extrapolated C6 90.703, C8 (fine grid) -491 a.u.
N2-N2 VV10 T-shaped: extrapolated C6 90.703, C8 (fine grid) 1956 a.u.
N2-N2 VV10 energy ratio collinear/side by side, R= 10 bohr: 1.66534
N2-N2 VV10 energy ratio collinear/side by side, R= 20 bohr: 1.14590
N2-N2 VV10 energy ratio collinear/side by side, R= 80 bohr: 1.00847
N2-N2 VV10 energy ratio collinear/side by side, R=160 bohr: 1.00211
N2-N2 VV10 (ratio-1)*R^2 at 160 bohr: 54.02; from C8/C6: 53.95 bohr^2
N2 smallest q0 in vdW-DF: 0.804 1/bohr
N2-N2 vdW-DF C6, fine grid: 82.69 a.u.
N2-N2 vdW-DF energy ratio collinear/side by side, R=160 bohr: 1.00255
N2 TDHF static alpha, along / across axis: 14.94 / 9.54 a.u.
N2-N2 TDHF C6 collinear: 92.41 a.u.
N2-N2 TDHF C6 side by side: 64.84 a.u.
N2-N2 TDHF C6 T-shaped: 74.38 a.u.
N2-N2 TDHF C6 orientation average: 71.76 a.u.
N2-N2 TDHF C6 ratio collinear/side by side: 1.4253
CO bond length: 2.13 bohr; C at -z, O at +z, origin at midpoint
CO-N2 VV10 C6: 91.25 a.u.; C7 with N2 on the O side: -157.41 a.u.
CO dispersion centre towards N2, z: -0.2875 bohr
Benzene ring radii C, H: 2.64, 4.69 bohr; 6-31G + d(0.15) on C
Benzene pair VV10 face to face: C6 1783.5, C8 -87435 a.u. (fine grid)
Benzene pair VV10 coplanar: C6 1783.5, C8 292979 a.u. (fine grid)
Benzene VV10 energy ratio coplanar/face to face, R=200 bohr: 1.00535
Benzene TDHF static alpha (C 1s frozen), in / out of plane: 74.66 / 37.69 a.u.
Benzene pair TDHF C6 face to face / coplanar: 1186.9 / 1858.0 a.u.
Benzene pair TDHF C6 ratio coplanar/face to face: 1.5655
all tests passed
```
